# Choosing the number of quantum wells for least laser threshold current

A laser for 1550 nm has III-V quantum wells bonded above a silicon waveguide. Each well is only a few nanometres thick and the silicon holds much of the light, so each well overlaps with only a small part of the optical mode. Adding wells increases the overlap, but every added well must also be pumped. The problem is to find the number of wells that gives the least threshold current.

Let $J_w$ be the current density that recombines in one well. The material gain of that well is modelled by

$$g=g_0\ln\frac{J_w}{J_{tr}},$$

where $J_{tr}$ is the transparency current density, at which the well neither amplifies nor absorbs. This is an empirical law, used here only for $J_w>J_{tr}$. Gains and losses are power coefficients in 1/cm.

The $N$ wells are identical and share the current equally. The confinement factor, which converts material gain into gain of the guided mode, is $\Gamma=N\Gamma_1$. A fraction $\eta$ of the terminal current recombines in the wells. The cavity dimensions, the mirrors, the internal loss $\alpha_i$, and $\eta$, $g_0$, $J_{tr}$ and $\Gamma_1$ are held fixed as $N$ changes.

The example uses rough typical values: $\Gamma_1=0.0070$, $g_0=800$ /cm, $J_{tr}=70$ A/cm², $\alpha_i=10.0$ /cm, facet reflectivity $R=0.30$, length $L=0.10$ cm, width $4\times10^{-4}$ cm and $\eta=0.80$.

## (a) What modal gain is needed at threshold?

**Solution.** In one pass along the cavity the power is multiplied by $\exp[(\Gamma g-\alpha_i)L]$, and at each facet by $R$. A round trip has two passes and two reflections. At threshold the power must return to its starting value:

$$R^2\exp[2L(\Gamma g-\alpha_i)]=1.$$

The logarithm of both sides is

$$2\ln R+2L(\Gamma g-\alpha_i)=0.$$

Dividing by $2L$ and using $-\ln R=\ln(1/R)$ gives

$$\Gamma g=\alpha,\qquad \alpha=\alpha_i+\frac1L\ln\frac1R .$$

The second term is the mirror loss spread over the cavity length. Here it is $\ln(1/0.30)/0.10=12.04$ /cm, so $\alpha=22.04$ /cm.

## (b) How does the threshold current density depend on $N$?

**Solution.** Put the gain law and $\Gamma=N\Gamma_1$ into the threshold condition:

$$N\Gamma_1g_0\ln\frac{J_w}{J_{tr}}=\alpha .$$

Define the dimensionless number

$$a=\frac{\alpha}{\Gamma_1g_0}.$$

Then $\ln(J_w/J_{tr})=a/N$, and therefore

$$J_w=J_{tr}\,e^{a/N}.$$

Since $a>0$, each well runs above transparency, within the range assumed for the gain law. The wells together need $NJ_w$, which equals $\eta$ times the terminal current density. Hence

$$J_{th}(N)=\frac{NJ_{tr}}{\eta}\,e^{a/N}.$$

The two limits show the competition. For $N\gg a$, the expansion $e^{a/N}\simeq1+a/N$ gives

$$J_{th}\simeq\frac{J_{tr}}{\eta}(N+a).$$

Each further well then costs about one more transparency current. For $N\ll a$, the exponential dominates: a few wells must supply all the gain, and a logarithmic law makes high gain per well very expensive.

## (c) Treat $N$ as continuous. Where is the minimum, and how hard is each well driven there?

**Solution.** By the product rule, with $d(a/N)/dN=-a/N^2$,

$$\frac{dJ_{th}}{dN}=\frac{J_{tr}}{\eta}\left[e^{a/N}+N\left(-\frac{a}{N^2}\right)e^{a/N}\right]=\frac{J_{tr}}{\eta}\left(1-\frac aN\right)e^{a/N}.$$

The exponential is never zero, so the only stationary point is $N=a$. A second differentiation gives

$$\frac{d^2J_{th}}{dN^2}=\frac{J_{tr}}{\eta}\left[\frac{a}{N^2}-\frac{a}{N^2}\left(1-\frac aN\right)\right]e^{a/N}=\frac{J_{tr}}{\eta}\frac{a^2}{N^3}e^{a/N}>0 .$$

The curve is convex for all $N>0$, so this point is the global minimum:

$$N^*=\frac{\alpha}{\Gamma_1g_0}.$$

Setting $a/N=1$ in the results of part (b) gives

$$J_w=e\,J_{tr},\qquad g=g_0,\qquad J_{min}=\frac{e\,N^*J_{tr}}{\eta}.$$

Each well runs at $e$ times its transparency current density. This is a statement about current density; the ratio of carrier densities is different in general, because recombination need not be proportional to carrier density. The loss fixes how many wells are needed, but not how hard each is driven.

For the example,

$$N^*=\frac{22.04}{0.0070\times800}=3.936,\qquad J_w=2.718\times70=190.3\ \text{A/cm}^2,$$

$$J_{min}=\frac{3.936\times190.3}{0.80}=936\ \text{A/cm}^2 .$$

The pumped area is $0.10\times4\times10^{-4}=4\times10^{-5}$ cm², so the least threshold current is 37.4 mA. Solving the round-trip condition numerically and minimising over $N$ gives the same well number, 3.9357, and the ratio 2.71828.

The fixed cavity length matters. If the well number is readjusted for each length $L$, the least current for stripe width $w$ is

$$I_{min}=wLJ_{min}=\frac{e\,wJ_{tr}}{\eta\,\Gamma_1g_0}\left(\alpha_iL+\ln\frac1R\right).$$

Within the model a shorter cavity lowers this current towards a nonzero limit set by the mirrors. The required $N^*$ meanwhile grows, nearly as $1/L$ once the mirror loss dominates, until the assumptions of equal pumping and proportional confinement can no longer be trusted.

## (d) Why does the loss not affect the drive per well? Does this depend on the logarithm?

**Solution.** Take any gain law $g(J_w)$. The threshold condition $N\Gamma_1g(J_w)=\alpha$ gives $N=\alpha/[\Gamma_1g(J_w)]$, so

$$J_{th}=\frac{NJ_w}{\eta}=\frac{\alpha}{\eta\,\Gamma_1}\,\frac{J_w}{g(J_w)} .$$

The loss appears only as a prefactor. What remains to be minimised is the current paid per unit of gain, $J_w/g$. Its derivative is $(g-J_wg')/g^2$, which vanishes when

$$J_w\,g'(J_w)=g(J_w).$$

On a plot of gain against current density, this is the point where a straight line from the origin touches the curve. For the logarithmic law $g'=g_0/J_w$, so the condition becomes $g_0=g_0\ln(J_w/J_{tr})$, which again gives $J_w=eJ_{tr}$. The independence from loss thus follows from equal wells and proportional confinement, while the number $e$ comes from the logarithm.

A simple band-filling model shows how much the number depends on the gain law. A two-dimensional parabolic subband has a constant density of states. If its quasi-Fermi level lies $F$ thermal energies above the band edge, the carrier density is $n=n_c\ln(1+e^F)$, where $n_c$ is proportional to the effective mass. Then $e^{n/n_c}=1+e^F$, and the occupation of the band edge is

$$f=\frac{e^F}{1+e^F}=1-e^{-n/n_c}.$$

Holes obey the same formula with their own density $n_v$. Gain at the band edge is proportional to the electron occupation plus the hole occupation minus one:

$$g\propto1-e^{-n/n_c}-e^{-n/n_v}.$$

With masses of 0.045 and 0.200 electron masses, $n_c/n_v=0.225$. If the current varies as $n$, $n^2$ or $n^3$, the tangent condition gives $J_w/J_{tr}=2.41$, 2.62 or 2.68. These lie 11%, 4% and 1% below $e$. The last two depend on the hole mass: for $n^3$ the ratio is 2.75, just above $e$, with a hole mass of 0.10, and 2.59 with 0.40. The model leaves out higher subbands, line broadening and many-body effects, so it indicates the sensitivity to the gain law and does not calculate a real well.

## (e) Wells come in whole numbers. Which number is best, and how much does a wrong choice cost?

**Solution.** Let $y=N/N^*$. Dividing $J_{th}$ by $J_{min}$ gives

$$\frac{J_{th}}{J_{min}}=\frac{N e^{N^*/N}}{N^*e}=y\,e^{1/y-1}.$$

Near the minimum put $y=1+\delta$. The logarithm of the right-hand side is

$$\ln y+\frac1y-1=\left(\delta-\frac{\delta^2}{2}\right)+\left(-\delta+\delta^2\right)+O(\delta^3)=\frac{\delta^2}{2}+O(\delta^3),$$

so $J_{th}/J_{min}\simeq1+\delta^2/2$. The minimum is flat.

The choices $N$ and $N+1$ cost the same when

$$N e^{a/N}=(N+1)e^{a/(N+1)} .$$

Taking logarithms and collecting the terms in $a$,

$$a\left(\frac1N-\frac1{N+1}\right)=\ln\frac{N+1}{N}.$$

The bracket equals $1/[N(N+1)]$, so the tie lies at

$$a=N(N+1)\ln\left(1+\frac1N\right).$$

For smaller $a$, $N$ wells are cheaper than $N+1$. Because the curve is convex, the best whole number is the smallest $N$ for which $a$ does not exceed this value. The ties on either side of four wells are at 3.452 and 4.463. Since $a=3.936$ lies between them, four wells are best.

The drive of each well is then $e^{3.936/4}=2.675$ times transparency, slightly below $e$. For other losses at which four wells remain best, the ratio runs from $e^{3.452/4}=2.37$ to $e^{4.463/4}=3.05$. When several wells are best, each therefore runs near $e$ times transparency, with a spread set by the rounding. The spread is wider when only one or two wells are best.

| $N$ | gain needed per well (1/cm) | $J_w/J_{tr}$ | $J_{th}$ (A/cm²) |
|---|---|---|---|
| 1 | 3149 | 51.2 | 4480 |
| 2 | 1574 | 7.16 | 1252 |
| 3 | 1050 | 3.71 | 975 |
| 4 | 787 | 2.68 | 936 |
| 5 | 630 | 2.20 | 961 |
| 8 | 394 | 1.64 | 1145 |

Three wells cost about 4% more than four, and five about 3% more. Farther away the curve is lopsided: halving the number from four to two adds 34%, while doubling it to eight adds 22%. This reflects the exponential rise on one side and the nearly linear rise on the other.

The one-well entry should not be read as a prediction. It requires 3149 /cm at 51 times transparency. The logarithm grows without bound, whereas the gain in the band-filling model has a ceiling once the band-edge states are full. The two-well entry is also sensitive to the gain law. With the band-filling model scaled to the same $N^*$, two wells cost 98%, 46% or 39% more than four for current varying as $n$, $n^2$ or $n^3$, against 34% for the logarithm. The penalties for three and five wells stay between 3 and 6%.

## (f) What changes if the wells absorb light, or are pumped unevenly?

**Solution.** Suppose carriers in each well add an absorption $\alpha_w$, taken as constant. The total loss becomes $\alpha+N\Gamma_1\alpha_w$, and threshold requires

$$N\Gamma_1\left(g_0\ln\frac{J_w}{J_{tr}}-\alpha_w\right)=\alpha .$$

Dividing by $N\Gamma_1g_0$ and rearranging,

$$\ln\frac{J_w}{J_{tr}}=\frac aN+\frac{\alpha_w}{g_0},\qquad J_{th}=e^{\alpha_w/g_0}\,\frac{NJ_{tr}}{\eta}\,e^{a/N}.$$

The new factor does not contain $N$, so $N^*=a$ is unchanged. The drive at the optimum becomes $J_w/J_{tr}=e^{1+\alpha_w/g_0}$. For a rough $\alpha_w=80$ /cm this is $e^{1.1}=3.00$, and the threshold rises by 10.5%. In a real well the absorption grows with carrier density, which this estimate omits.

For uneven pumping, let well $i$ receive $\bar J(1+\delta_i)$, where the $\delta_i$ average to zero and every well stays above transparency. Adding the gains of all wells gives

$$N\Gamma_1g_0\left[\ln\frac{\bar J}{J_{tr}}+m\right]=\alpha,\qquad m=\frac1N\sum_i\ln(1+\delta_i).$$

Hence $\bar J=J_{tr}\,e^{a/N}e^{-m}$. The logarithm is concave, so $m\le0$ and unevenness raises the threshold. For four wells with $\delta_i=-0.3,-0.1,0.1,0.3$ the rise is 2.6%.

## (g) How far can the result be trusted for a laser on silicon?

**Solution.** The assumption $\Gamma=N\Gamma_1$ can be examined with the lowest transverse-electric mode of a layered slab. From the bottom, the layers are SiO₂, 400 nm of silicon, 50 nm of InP, a 250 nm active region with 7 nm wells and 10 nm barriers, and InP. Their rough refractive indices are set in the program.

The confinement per well rises from 0.724% for one well to 0.782% for four and 0.845% for eight. Meanwhile the share of light in the silicon falls from 61.2% for one well to 56.8% for eight. Only the replacement of barrier material by higher-index wells changes between these cases, so that replacement draws light out of the silicon. The wells also sit at different positions in the mode, but this matters little here: with the field held fixed, the overlap per well changes by only 0.3% between one and eight wells, so nearly all of the 17% rise comes from the reshaping of the mode. The one-well value is for a well 0.5 nm below the centre of the active region, as placed on the 1 nm grid; exactly centred, it is lower by about 0.002 percentage points.

Applying this trend to $\Gamma_1=0.70\%$ for one well lowers the four-well threshold from 936 to about 870 A/cm², or by 7%. Four wells remain the best choice.

Temperature has a larger effect. With a rough series resistance of 7 ohm, the bias is roughly the photon energy per charge plus the resistive drop: $0.800+0.0374\times7=1.06$ V. If all the electrical power becomes heat, a rough thermal resistance of 40 K/W gives a temperature rise of $0.0374\times1.06\times40=1.6$ K. Let $J_{tr}$ grow as $e^{T/T_0}$ with a rough $T_0=50$ K. In surroundings at 293 K, self-heating then adds about 3%. Surroundings at 353 K multiply the threshold by $e^{60/50}=3.3$ before self-heating is counted. The larger current also heats the laser more. Solving for current and temperature together gives a self-heating of 12 K and a threshold of 158 mA, about four times the value at 293 K. This point is close to thermal runaway: with these numbers no steady threshold exists in surroundings above about 362 K.

If only $J_{tr}$ changes, $N^*$ and the ratio $e$ stay the same. If $g_0$ also falls by 20%, $N^*$ rises to 4.92 while the ratio is still $e$. The well number for hot operation should therefore be chosen with the gain parameters of the working temperature. At a fixed well temperature the flat minimum makes the benefit small: keeping four wells instead of changing to five would cost about 2%. Self-heating enlarges this to 4% in surroundings at 343 K. At 353 K, with $g_0$ lower by 20%, the heating model has no steady threshold for either four or five wells.

Compared with real devices, the parameters are rough values for millimetre-long III-V lasers on silicon, and thresholds of some tens of milliamperes have been reported for such lasers. In a real device the gain, loss and confinement parameters can change with well number, current and temperature. Of the effects estimated here, a hot environment moves the threshold most, by a factor of about four with the added self-heating included. Well absorption, uneven pumping, the slab trend and self-heating at 293 K each move it by roughly 3 to 11%, and a 20% fall in $g_0$ raises the least threshold by 25% at a fixed well temperature, since $J_{min}$ is proportional to $1/g_0$. For a cavity of given size and mirrors, at a given temperature, $N^*$ is a sound starting point when the gain curve is close to logarithmic near $g=g_0$. The flat minimum makes a neighbouring well number a small penalty in this example.

## Numbers as computed

```
INPUTS (rough typical values)
confinement per well 0.70 %
gain coefficient g0 800 1/cm
transparency density per well 70 A/cm2
internal loss 10.0 1/cm
facet reflectivity 0.30
cavity length 1000 um, width 4 um
injection efficiency 0.80
CONTINUOUS OPTIMUM
mirror loss 12.04 1/cm, total loss 22.04 1/cm
well number: formula 3.9357, numerical 3.9357
density per well 190.28 A/cm2
ratio to transparency 2.71828, e = 2.71828
least terminal density 936.1 A/cm2
least threshold current 37.44 mA
scaled curvature at minimum 1.0002
WHOLE WELLS
ties below and above best N: 3.452, 4.463
best N 4, threshold current 37.45 mA
excess over continuous minimum 0.013 %
N | gain needed 1/cm | Jw/Jtr | Jth A/cm2 | slab conf./well % | Jth slab trend A/cm2
1 | 3149 | 51.196 | 4480 | 0.724 | 4480
2 | 1574 | 7.155 | 1252 | 0.743 | 1191
3 | 1050 | 3.713 | 975 | 0.764 | 910
4 | 787 | 2.675 | 936 | 0.782 | 871
5 | 630 | 2.197 | 961 | 0.801 | 891
6 | 525 | 1.927 | 1012 | 0.816 | 940
7 | 450 | 1.755 | 1075 | 0.833 | 999
8 | 394 | 1.636 | 1145 | 0.845 | 1067
NEGLECTED EFFECTS
slab indices: SiO2 1.444, Si 3.476, InP 3.17
slab indices: barrier 3.35, well 3.55
slab nm: Si 400, spacer 50, active 250
slab nm: well 7, barrier 10
light in silicon, N=1: 61.2 %, N=8: 56.8 %
best N with slab trend 4
well absorption 80 1/cm: N 3.936, Jw/Jtr 3.004
  threshold rise 10.5 %
injection uneven by +-30 %: rise 2.6 %
photon energy 0.800 eV, series 7 ohm, bias 1.06 V
thermal resistance 40 K/W, self-heating 1.59 K
characteristic temperature 50 K: rise 3.2 %
from 293 K to 353 K: threshold times 3.32
g0 lower by 20 %: optimum N 4.920, Jw/Jtr 2.718
band filling, masses 0.045 and 0.200 electron masses
  best J/Jtr for J ~ n, n^2, n^3: 2.412, 2.622, 2.680
```
